# Steady precursor profile in a polymer film with first-order trapping: test program

```python
"""Steady precursor concentration in a film with first-order trapping.

Result under test: C(z) = Cs cosh((L-z)/a) / cosh(L/a), a = sqrt(D/k).
z: depth, L: film thickness, D: diffusivity, k: trapping rate,
Cs: mobile concentration at the surface, S0: density of trapping sites,
P: density of trapped precursor. The substrate at z = L is impermeable.
Lengths are in nm and times in s unless a name says otherwise.
The reference solutions come from a finite-volume balance of particles.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# Round model inputs
L = 200.0
D_cm2 = 1.0e-11
D = D_cm2 * 1.0e14
k = 0.1
Cs = 0.02
S0 = 5.0
exposure = 60.0
long_exposure = 3000.0
temperature = 363.0
pressure_torr = 0.5
mass_u = 100.0
entry_probability = 1.0e-4
molecule_volume = 0.15
slowing_exponent = 10.0
E_diffusion, E_trapping = 0.8, 0.5
warming = 10.0

a = np.sqrt(D / k)
ratio = L / a


def steady_formula(z):
    return Cs * np.cosh((L - z) / a) / np.cosh(ratio)


def film_balance(thickness, cells):
    """Cell centres, loss matrix and surface supply for the linear film."""
    h = thickness / cells
    hop = D / h**2
    diagonal = np.full(cells, 2 * hop + k)
    diagonal[0] = 3 * hop + k      # half a cell separates it from the surface
    diagonal[-1] = hop + k         # no exchange with the substrate
    side = np.full(cells - 1, -hop)
    matrix = np.diag(diagonal) + np.diag(side, 1) + np.diag(side, -1)
    supply = np.zeros(cells)
    supply[0] = 2 * hop * Cs
    return (np.arange(cells) + 0.5) * h, matrix, supply


def steady_numeric(thickness, cells):
    z, matrix, supply = film_balance(thickness, cells)
    return z, np.linalg.solve(matrix, supply)


def expose(duration, site_loss=0.0, slowing=0.0, cells=100):
    """Integrate mobile and trapped densities from an empty film."""
    h = L / cells

    def rates(_, state):
        mobile, trapped = state[:cells], state[cells:]
        conversion = trapped / S0
        diffusivity = D * np.exp(-slowing * conversion)
        flux = np.zeros(cells + 1)
        flux[0] = 2 * diffusivity[0] * (Cs - mobile[0]) / h
        face = 0.5 * (diffusivity[1:] + diffusivity[:-1])
        flux[1:-1] = face * (mobile[:-1] - mobile[1:]) / h
        trapping = k * mobile * (1 - site_loss * conversion)
        return np.concatenate(((flux[:-1] - flux[1:]) / h - trapping, trapping))

    run = solve_ivp(rates, (0, duration), np.zeros(2 * cells), method="BDF",
                    rtol=1e-7, atol=1e-11, t_eval=[duration])
    assert run.success
    return run.y[:cells, -1], run.y[cells:, -1]


# Steady profile, with the second-order convergence expected of the grid
z, steady = steady_numeric(L, 100)
z_fine, steady_fine = steady_numeric(L, 200)
error = np.max(np.abs(steady - steady_formula(z))) / Cs
error_fine = np.max(np.abs(steady_fine - steady_formula(z_fine))) / Cs
assert error < 5e-4
assert 3.5 < error / error_fine < 4.5

# Uptake and mean trapping depth from sums over the numerical profile
uptake = D * Cs / a * np.tanh(ratio)
uptake_numeric = k * steady_fine.sum() * (L / 200)
assert abs(uptake_numeric / uptake - 1) < 1e-3
mean_depth = a * np.tanh(ratio / 2)
mean_depth_numeric = np.sum(z_fine * steady_fine) / steady_fine.sum()
assert abs(mean_depth_numeric / mean_depth - 1) < 1e-3

# Thick and thin films, and the enhancement caused by the substrate
z_thick, thick = steady_numeric(10 * L, 1000)
thick_at_L = np.interp(L, z_thick, thick)
assert abs(thick_at_L / (Cs * np.exp(-ratio)) - 1) < 2e-3
thick_mean_depth = np.sum(z_thick * thick) / thick.sum()
assert abs(thick_mean_depth / a - 1) < 2e-3
wall_gain = 2 / (1 + np.exp(-2 * ratio))
assert abs(steady_fine[-1] / thick_at_L / wall_gain - 1) < 3e-3
thin_L = 0.1 * a
_, thin = steady_numeric(thin_L, 100)
thin_drop = 1 - thin[-1] / Cs
assert abs(thin_drop / (thin_L**2 / (2 * a**2)) - 1) < 0.01

# Slowest decay rate from the spectrum of the particle balance
slowest = k + np.pi**2 * D / (4 * L**2)
slowest_numeric = np.linalg.eigvalsh(film_balance(L, 200)[1])[0]
assert abs(slowest_numeric / slowest - 1) < 1e-3

# Time-dependent filling and the lag of the trapped density
mobile, trapped = expose(exposure)
x = (L - z) / a
lag = (ratio * np.tanh(ratio) - x * np.tanh(x)) / (2 * k)
trapped_formula = k * steady_formula(z) * (exposure - lag)
lag_error = np.max(np.abs(trapped / trapped_formula - 1))
assert lag_error < 2e-3
mobile_shortfall = 1 - mobile[-1] / steady[-1]
assert abs(mobile_shortfall) < 1e-3
wall_lag = ratio * np.tanh(ratio) / (2 * k)
lag_loss = 1 - trapped[-1] / (k * steady[-1] * exposure)

# Finite sites, then finite sites with diffusion slowed by the product
_, trapped_sites = expose(exposure, site_loss=1.0)
_, trapped_slow = expose(exposure, site_loss=1.0, slowing=slowing_exponent)
surface_conversion = 1 - np.exp(-k * Cs * exposure / S0)
# The first cell lies slightly below the surface, hence the 2 percent margin.
assert abs(trapped_sites[0] / S0 / surface_conversion - 1) < 0.02
site_change = trapped_sites[-1] / trapped[-1] - 1
slow_change = trapped_slow[-1] / trapped_sites[-1] - 1
assert abs(site_change) < 0.05
assert slow_change < 0
_, trapped_long = expose(long_exposure, site_loss=1.0)
long_ratio = trapped_long[-1] / trapped_long[0]
assert long_ratio > 1.3 / np.cosh(ratio)

# Gas supply, occupied volume and temperature sensitivity
pressure = pressure_torr * const.torr
impingement = pressure / np.sqrt(2 * np.pi * mass_u * const.atomic_mass
                                 * const.k * temperature) * 1e-18
entry_drop = uptake / (entry_probability * impingement)
assert entry_drop < 0.05
volume_fraction = (Cs + trapped[0]) * molecule_volume
kB_eV = const.k / const.e
inverse_change = (1 / temperature - 1 / (temperature + warming)) / kB_eV
D_warm = D * np.exp(E_diffusion * inverse_change)
k_warm = k * np.exp(E_trapping * inverse_change)
a_warm = np.sqrt(D_warm / k_warm)

print(f"Film thickness L = {L:.0f} nm")
print(f"Diffusivity D = {D_cm2:.1e} cm2/s = {D:.0f} nm2/s")
print(f"Trapping rate k = {k:.2f} 1/s")
print(f"Surface concentration Cs = {Cs:.3f} 1/nm3")
print(f"Site density S0 = {S0:.1f} 1/nm3")
print(f"Exposure = {exposure:.0f} s")
print(f"Penetration length a = {a:.1f} nm; L/a = {ratio:.3f}")
print("Depth (nm), C/Cs formula, C/Cs numerical:")
for depth in (50.0, 100.0, 150.0, 200.0):
    numeric = np.interp(depth, z_fine, steady_fine) / Cs
    print(f"  {depth:.0f}  {steady_formula(depth)/Cs:.4f}  {numeric:.4f}")
print(f"Largest profile error, 100 cells = {error:.2e} of Cs")
print(f"Largest profile error, 200 cells = {error_fine:.2e} of Cs")
print(f"Wall concentration = {steady_formula(L):.5f} 1/nm3")
print(f"Thick-film C/Cs at depth L = {thick_at_L/Cs:.4f}")
print(f"Wall gain over thick film = {wall_gain:.4f}")
print(f"Thin-film test: L = {thin_L:.1f} nm, drop = {100*thin_drop:.3f} %")
print(f"Steady uptake, formula = {uptake:.4f} 1/(nm2 s)")
print(f"Steady uptake, numerical = {uptake_numeric:.4f} 1/(nm2 s)")
print(f"Mean trapping depth, formula = {mean_depth:.2f} nm")
print(f"Mean trapping depth, numerical = {mean_depth_numeric:.2f} nm")
print(f"Slowest decay rate, formula = {slowest:.4f} 1/s")
print(f"Slowest decay rate, numerical = {slowest_numeric:.4f} 1/s")
print(f"Slowest decay time = {1/slowest:.2f} s")
print(f"Mobile shortfall at wall after exposure = {100*mobile_shortfall:.3f} %")
print(f"Trapping lag at wall = {wall_lag:.2f} s")
print(f"Trapped density near surface = {trapped[0]:.4f} 1/nm3")
print(f"Trapped density near wall = {trapped[-1]:.4f} 1/nm3")
print(f"Largest relative error of lag formula = {lag_error:.1e}")
print(f"Loss of trapped density at wall from lag = {100*lag_loss:.1f} %")
print(f"Site exhaustion time S0/(k Cs) = {S0/(k*Cs):.0f} s")
print(f"Surface sites used after exposure = {100*surface_conversion:.2f} %")
print(f"Wall trapped density change, finite sites = {100*site_change:.2f} %")
print(f"Assumed slowing exponent = {slowing_exponent:.0f}")
print(f"Further wall change, slowed diffusion = {100*slow_change:.2f} %")
print(f"Long exposure = {long_exposure:.0f} s")
print(f"Last/first cell trapped ratio, long exposure = {long_ratio:.3f}")
print(f"Temperature = {temperature:.0f} K; pressure = {pressure_torr:.1f} Torr")
print(f"Assumed molecular mass = {mass_u:.0f} u")
print(f"Gas impingement = {impingement:.2e} 1/(nm2 s)")
print(f"Assumed entry probability = {entry_probability:.0e}")
print(f"Surface concentration drop from entry = {100*entry_drop:.2f} %")
print(f"Assumed molecular volume = {molecule_volume:.2f} nm3")
print(f"Precursor volume / film volume near surface = {100*volume_fraction:.2f} %")
print(f"Assumed activation energies, D and k = {E_diffusion}, {E_trapping} eV")
print(f"Penetration length {warming:.0f} K warmer = {a_warm:.1f} nm")
print("checks complete")
```

Printed output:

```
Film thickness L = 200 nm
Diffusivity D = 1.0e-11 cm2/s = 1000 nm2/s
Trapping rate k = 0.10 1/s
Surface concentration Cs = 0.020 1/nm3
Site density S0 = 5.0 1/nm3
Exposure = 60 s
Penetration length a = 100.0 nm; L/a = 2.000
Depth (nm), C/Cs formula, C/Cs numerical:
  50  0.6253  0.6253
  100  0.4102  0.4102
  150  0.2997  0.2997
  200  0.2658  0.2658
Largest profile error, 100 cells = 4.93e-05 of Cs
Largest profile error, 200 cells = 1.24e-05 of Cs
Wall concentration = 0.00532 1/nm3
Thick-film C/Cs at depth L = 0.1353
Wall gain over thick film = 1.9640
Thin-film test: L = 10.0 nm, drop = 0.498 %
Steady uptake, formula = 0.1928 1/(nm2 s)
Steady uptake, numerical = 0.1928 1/(nm2 s)
Mean trapping depth, formula = 76.16 nm
Mean trapping depth, numerical = 76.16 nm
Slowest decay rate, formula = 0.1617 1/s
Slowest decay rate, numerical = 0.1617 1/s
Slowest decay time = 6.18 s
Mobile shortfall at wall after exposure = 0.011 %
Trapping lag at wall = 9.64 s
Trapped density near surface = 0.1187 1/nm3
Trapped density near wall = 0.0268 1/nm3
Largest relative error of lag formula = 5.8e-05
Loss of trapped density at wall from lag = 16.1 %
Site exhaustion time S0/(k Cs) = 2500 s
Surface sites used after exposure = 2.37 %
Wall trapped density change, finite sites = 0.06 %
Assumed slowing exponent = 10
Further wall change, slowed diffusion = -5.27 %
Long exposure = 3000 s
Last/first cell trapped ratio, long exposure = 0.473
Temperature = 363 K; pressure = 0.5 Torr
Assumed molecular mass = 100 u
Gas impingement = 9.22e+05 1/(nm2 s)
Assumed entry probability = 1e-04
Surface concentration drop from entry = 0.21 %
Assumed molecular volume = 0.15 nm3
Precursor volume / film volume near surface = 2.08 %
Assumed activation energies, D and k = 0.8, 0.5 eV
Penetration length 10 K warmer = 113.7 nm
checks complete
```
